# Quantum transmitting boundary method for a biased gate oxide

## A correct sum with a wrong transmission

An electron with 0.10 eV of kinetic energy meets a 2.0 nm oxide that carries a voltage drop of 1.0 V. With finite elements 0.2 nm long, the computed reflection and transmission probabilities satisfy $|R+T-1|=2.2\times10^{-16}$. The computed transmission is nevertheless 80 % below the exact solution of the same model. Flux conservation belongs to the discrete equations on any mesh, whereas accuracy has to be earned by refining the mesh. The two therefore need separate tests.

## Model and conventions

The envelope function $\psi(z)$ obeys the BenDaniel–Duke equation

$$-\frac{\hbar^2}{2}\frac{d}{dz}\left(\frac{1}{m(z)}\frac{d\psi}{dz}\right)+V(z)\psi=E\psi .$$

The potential energy $V$ is real, the mass $m$ is constant within each element, and the transverse wavevector is zero. At a mass step $\psi$ and $\psi'/m$ are continuous. Energies are counted from the conduction-band edge of the left silicon.

The mesh covers $0\le z\le L$ and includes 1.0 nm of silicon on each side of the oxide. Outside it lie flat leads with masses $m_L,m_R$ and band edges $V_L,V_R$. With time factor $e^{-iEt/\hbar}$, a unit wave enters from the left:

$$\psi=e^{ik_Lz}+re^{-ik_Lz}\quad(z\le0),\qquad \psi=t\,e^{ik_R(z-L)}\quad(z\ge L).$$

The lead velocities are $v=\hbar k/m=\sqrt{2(E-V)/m}$. Flux is density times velocity, so

$$R=|r|^2,\qquad T=\frac{v_R}{v_L}|t|^2 .$$

## Derivation of the scheme

**Weak form.** Multiply the equation by a real test function $w$ and integrate the derivative term by parts in each element. The terms from interior nodes cancel because $\psi'/m$ is continuous, which leaves

$$\int_0^L\left[\frac{\hbar^2}{2m}w'\psi'+w(V-E)\psi\right]dz=\left[w\frac{\hbar^2}{2m}\psi'\right]_0^L .$$

The mass is never differentiated, and the flux condition at a mass step is built in.

**Element matrices.** In an element of length $h$ let $\xi$ run from 0 to 1, with shape functions $1-\xi$ and $\xi$ and with $V=V_1(1-\xi)+V_2\xi$. The slopes are $\mp1/h$, so the kinetic matrix is

$$a\begin{pmatrix}1&-1\\-1&1\end{pmatrix},\qquad a=\frac{\hbar^2}{2mh}.$$

The integrals $\int_0^1(1-\xi)^3d\xi=1/4$ and $\int_0^1\xi(1-\xi)^2d\xi=1/12$, with their mirror images, give the potential and overlap matrices:

$$\frac{h}{12}\begin{pmatrix}3V_1+V_2&V_1+V_2\\V_1+V_2&V_1+3V_2\end{pmatrix},\qquad \frac h6\begin{pmatrix}2&1\\1&2\end{pmatrix}.$$

Summing over elements yields the real symmetric tridiagonal matrices $H$ (kinetic plus potential) and $S$ (overlap).

**Transmitting boundaries.** At the left end $\psi_0=1+r$ and $\psi'_0=ik_L(1-r)$. Eliminating $r$ gives $\psi'_0=ik_L(2-\psi_0)$. The lower limit enters the boundary bracket with a minus sign, so its contribution to the right-hand side is

$$-\frac{\hbar^2}{2m_L}ik_L(2-\psi_0)=-i\hbar v_L+\frac{i\hbar v_L}{2}\psi_0 .$$

At the right end $\psi'_N=ik_R\psi_N$, which contributes $+\frac{i\hbar v_R}{2}\psi_N$. Moving the terms that contain $\psi$ to the left gives

$$A\psi=-i\hbar v_L\,e_0,\qquad A=H-ES-\frac{i\hbar}{2}\left(v_LP_0+v_RP_N\right),$$

where $e_0$ is the unit vector of node 0 and $P_0,P_N$ project on the end nodes. Then $r=\psi_0-1$ and $t=\psi_N$.

## Pseudocode and cost

```
input: E; h, m, V1, V2 for each element
vL = sqrt(2(E - V1[first]) / m[first])
vR = complex sqrt(2(E - V2[last]) / m[last]), Im vR >= 0
diag = 0 (complex, N+1 entries)
for each element i = 0 .. N-1:
    a = hbar^2 / (2 m h)
    off[i]     = -a + h(V1+V2)/12  - E h/6
    diag[i]   +=  a + h(3V1+V2)/12 - E h/3
    diag[i+1] +=  a + h(V1+3V2)/12 - E h/3
diag[0] -= i hbar vL / 2
diag[N] -= i hbar vR / 2
rhs = 0;  rhs[0] = -i hbar vL
psi = tridiagonal_solve(off, diag, off, rhs)
R = |psi[0] - 1|^2
T = Re(vR)/vL * |psi[N]|^2
```

Work and storage are both proportional to $N$ for each energy. The example uses 2000 elements of 0.002 nm.

## Why the sum is one on every mesh

Multiply the linear system from the left by $\psi^\dagger$ and take the imaginary part. Since $H$ and $S$ are real and symmetric, $\psi^\dagger(H-ES)\psi$ is real and drops out. For real $v_R$,

$$-\frac\hbar2\left(v_L|\psi_0|^2+v_R|\psi_N|^2\right)=\mathrm{Im}\left(-i\hbar v_L\psi_0^*\right)=-\hbar v_L\,\mathrm{Re}\,\psi_0 .$$

Divide by $-\hbar/2$ and use $|\psi_0-1|^2=|\psi_0|^2-2\,\mathrm{Re}\,\psi_0+1$:

$$v_L\left(|\psi_0-1|^2-1\right)+v_R|\psi_N|^2=0 .$$

Division by $v_L$ gives $R+T=1$. The element length never entered the argument.

The same algebra shows when the system can be solved. If $A\psi=0$, the right-hand side above is zero, so $v_L>0$ forces $\psi_0=0$. Row 0 then gives $\psi_1=0$, row 1 gives $\psi_2=0$, and so on, provided that no off-diagonal entry vanishes. Under these two conditions $A$ is nonsingular.

Three variations follow.

- **Closed collector.** If $E<V_R$, then $v_R=i\hbar\kappa_R/m_R$ with $\kappa_R>0$. The boundary term $-i\hbar v_R/2=\hbar^2\kappa_R/(2m_R)$ is real and drops out with $H$, so $R=1$ and $T=0$. A drop of −0.5 V, which raises the right band edge above the incident energy, reproduces both values.
- **Absorption.** Adding $-i\eta$ to the oxide potential adds $-\eta\int_{\rm ox}|\psi|^2dz$ to the left side of the imaginary part. The result is $1-R-T=(2\eta/\hbar v_L)\int_{\rm ox}|\psi|^2dz$. For $\eta=0.05$ eV and an incident energy of 3.50 eV, both sides equal 0.290695.
- **Reversal.** With $G=A^{-1}$ the amplitude is $t=-i\hbar v_LG_{N0}$, hence $T=\hbar^2v_Lv_R|G_{N0}|^2$. As $A$ equals its transpose, so does $G$, and $T$ is the same from either side at equal $E$.

The sum was also tested on 50 random structures of 30 elements. Their lengths were 0.05–0.15 nm, masses 0.1–1.0 $m_0$, potentials within ±0.5 eV, and the energy was 0.8 eV. The largest deviation from one was $2.4\times10^{-15}$.

## An independent reference for T

In the oxide $V=\Phi-qFz$, where $z$ is now measured from its left face, $\Phi$ is the barrier and $qF$ the force. Define

$$\alpha^3=\frac{2m_{\rm ox}qF}{\hbar^2},\qquad s=\alpha\left[\frac{\Phi-E}{qF}-z\right].$$

Then $d/dz=-\alpha\,d/ds$, and the wave equation becomes $d^2\psi/ds^2=s\psi$, with solution $\psi=c_1\mathrm{Ai}(s)+c_2\mathrm{Bi}(s)$. Let $s_0$ and $s_d$ be the values of $s$ at the two faces, and let $m_{\rm Si}$ be the silicon mass. Continuity of $\psi$ and $\psi'/m$ gives, with $t$ referred to the right face,

$$1+r=c_1\mathrm{Ai}(s_0)+c_2\mathrm{Bi}(s_0),$$
$$\frac{ik_L}{m_{\rm Si}}(1-r)=-\frac{\alpha}{m_{\rm ox}}\left[c_1\mathrm{Ai}'(s_0)+c_2\mathrm{Bi}'(s_0)\right],$$
$$c_1\mathrm{Ai}(s_d)+c_2\mathrm{Bi}(s_d)=t,$$
$$-\frac{\alpha}{m_{\rm ox}}\left[c_1\mathrm{Ai}'(s_d)+c_2\mathrm{Bi}'(s_d)\right]=\frac{ik_R}{m_{\rm Si}}t .$$

These four linear equations contain no mesh. They were solved with 40-digit arithmetic.

## The example and a hand estimate

The barrier is 3.10 eV, and the masses are 0.50 $m_0$ in the oxide and 0.92 $m_0$ in silicon. The right band edge lies 1.0 eV below the left one, so the kinetic energy rises from 0.10 to 1.10 eV and $v_R/v_L=\sqrt{11}=3.317$. The solver gives $|t|^2=3.125\times10^{-11}$, hence

$$T=\sqrt{11}\times3.125\times10^{-11}=1.036\times10^{-10}.$$

The Airy value is $1.0366\times10^{-10}$. The relative difference is $-1.4\times10^{-4}$.

A thick-barrier estimate shows where this number comes from. Let $\kappa=\sqrt{2m_{\rm ox}(V-E)}/\hbar$, let $\theta=\int\kappa\,dz$ over the oxide, and let $u=\hbar\kappa/m_{\rm ox}$, with $u_1,u_2$ at the left and right faces. At the left face keep only the decaying wave, of amplitude $B_1$, and neglect the slope of $\kappa$:

$$1+r=B_1,\qquad 1-r=\frac{iu_1}{v_L}B_1\quad\Rightarrow\quad |B_1|^2=\frac{4v_L^2}{v_L^2+u_1^2}.$$

The semiclassical wave reaches the right face with $|B_2|^2=|B_1|^2(u_1/u_2)e^{-2\theta}$. There a reflected wave of amplitude $C$ is added:

$$B_2+C=t,\qquad -B_2+C=\frac{iv_R}{u_2}t\quad\Rightarrow\quad |t|^2=\frac{4u_2^2}{u_2^2+v_R^2}|B_2|^2 .$$

Multiplying by $v_R/v_L$ gives

$$T\approx16\,\frac{v_Lu_1}{v_L^2+u_1^2}\,\frac{v_Ru_2}{v_R^2+u_2^2}\,e^{-2\theta}.$$

At the faces $V-E$ is 3.0 and 2.0 eV. Hence $u_1/v_L=\sqrt{(3.0/0.10)(0.92/0.50)}=7.43$ and $u_2/v_R=\sqrt{(2.0/1.10)(0.92/0.50)}=1.83$. The two fractions are 0.132 and 0.421, so the prefactor is 0.890. With $2\theta=22.873$ the estimate is $1.037\times10^{-10}$. The exponent sets the order of magnitude.

With thickness and energy held fixed, raising the drop from 0.5 to 2.0 V lifts $T$ from $2.50\times10^{-11}$ to $1.68\times10^{-9}$, a factor of 67. A drop of 2.0 V means 10 MV/cm, already a rough breakdown field, so this and larger drops test the model rather than describe a working oxide. At a drop of 3.0 V, $V-E$ would reach zero at the right face, so $u_2=0$ and the estimate falsely predicts $T=0$. The estimate is about 1 % low at 2.0 V, 6 % low at 2.5 V and 21 % low at 2.8 V. Near 3.0 V, and beyond it in the Fowler–Nordheim regime, the hand formula must be abandoned. The matrix equations do not use it.

## Mesh error and choice of element length

For constant $V>E$ put $x=\kappa h$. Since $(V-E)h=ax^2$, an interior row reads

$$2a\left(1+\frac{x^2}{3}\right)\psi_i-a\left(1-\frac{x^2}{6}\right)(\psi_{i-1}+\psi_{i+1})=0 .$$

Inserting $\psi_i=e^{-yi}$ and expanding for small $x$,

$$\cosh y=\frac{1+x^2/3}{1-x^2/6}=1+\frac{x^2}{2}+\frac{x^4}{12}+\dots$$

Comparison with $\cosh y=1+y^2/2+y^4/24+\dots$ gives $y=x(1+x^2/24+\dots)$. The discrete wave decays too fast, with constant $\kappa(1+\kappa^2h^2/24)$. Applying this locally in $e^{-2\theta}$ yields

$$\frac{T_h}{T}\approx\exp\left(-\frac{h^2}{12}\int\kappa^3dz\right).$$

Here $\int\kappa^3dz=377.7\ \mathrm{nm^{-2}}$.

| $h$ (nm) | error of $T$, computed | from the exponential |
|---|---|---|
| 0.2 | −80 % | −72 % |
| 0.1 | −29.9 % | −27 % |
| 0.01 | −0.341 % | −0.314 % |

The errors are relative to the Airy value. Halving $h$ from 0.01 nm reduces the error by a factor of 3.996, as second order requires. The estimate leaves out the discretisation error at the two oxide faces and in the silicon layers, including their joints to the leads, as well as higher powers of $h$; their shares in the remaining difference were not separated.

For a relative error $\epsilon\ll1$ in a thick barrier, start from $h\approx\sqrt{12\epsilon/\int\kappa^3dz}$. This gives 0.018 nm for 1 % here. Then halve $h$ and compare.

## Stability and failure modes

**Sum tolerance too loose.** At $h=0.002$ nm the sum deviates from one by $2.9\times10^{-15}$, which is $3\times10^{-5}$ of $T$. A tolerance of $10^{-9}$ would accept $T=0$. Compute $T$ from $\psi_N$, not from $1-R$, which loses digits as $T$ approaches rounding error.

**Missing velocity ratio.** At 0.10 eV this mistake changes the sum by less than $10^{-10}$. At 3.50 eV, above the barrier, $R=0.10655$ and $T=0.89345$, while $R+|t|^2=0.89450$. This energy is a numerical test, not a claim that silicon remains parabolic there.

**Wrong kinetic operator.** The form $-(\hbar^2/2m)\,d^2\psi/dz^2$ makes $\psi'$ continuous instead of $\psi'/m$ and conserves $\mathrm{Im}(\psi^*\psi')$. Its conserved sum is $R+(k_R/k_L)|t|^2=1$. With equal lead masses $k_R/k_L=v_R/v_L$, so $R+T=1$ still holds, here within $5.9\times10^{-15}$. Yet $T$ is 2.11 times too large. In the hand estimate velocities become wavenumbers, and both ratios $u/v$ shrink by $0.92/0.50=1.84$. The face factors then grow by 1.77 and 1.19, whose product is 2.10. Unequal lead masses expose the fault whenever $T$ is large enough to be seen.

**Elements far too long.** For constant $V$ the off-diagonal entry vanishes at $\kappa h=\sqrt6$. The nodes decouple, and the nonsingularity argument no longer applies. In an allowed region the corresponding relation is $\cos y=(1-x^2/3)/(1+x^2/6)$ with $x=kh$. It falls below −1 for $kh>\sqrt{12}$, where the mesh blocks a wave that should propagate.

**Incident energy at the band edge.** As $v_L\to0$ the source vanishes and the flux ratio becomes $0/0$. Start the energy grid above the edge.

## Reading the result for a real gate oxide

The parameters are rough typical values for thermally grown SiO₂ on (100) silicon. The field of 5 MV/cm is half of a rough breakdown field. A cathode doped to $10^{20}\ \mathrm{cm^{-3}}$ has an estimated Fermi energy of 0.074 eV at 0 K; adding $kT=0.026$ eV at 300 K gives the incident energy. Of the omissions sized here, the two largest are in the oxide barrier. Image forces, with relative permittivities 2.1 for the oxide at optical frequency and 11.7 for silicon, lower its peak to 2.59 eV. The classical image energy diverges at both faces and must be cut off. With the potential not allowed to fall below the adjacent silicon band edge, $T$ is multiplied by 34. This factor depends on the cutoff: it is 21 or 49 if the floor lies 1 eV higher or lower, and 12 if the image energy is frozen within 0.1 nm of each face. With the static oxide permittivity 3.9 it is about 5. A two-band oxide mass $m_{\rm ox}[1-(V-E)/E_g]$ with $E_g=9.0$ eV multiplies $T$ by 24 when this mass also enters the continuity of $\psi'/m$, and by 41 when it enters only the decay constant. Each factor was found with the other effect absent, so their product is not a prediction, and a barrier and mass fitted to measured currents already absorb part of both. The model value is therefore uncertain by an order of magnitude or more, however many digits the solver delivers.

Other changes, made one at a time, are smaller:

- An oxide mass of 0.42 $m_0$ instead of 0.50 $m_0$ gives a factor of 5.9, and 0.60 $m_0$ gives 0.13. A barrier lower by 0.1 eV gives 1.6.
- An oxide thinner by 0.1 nm at the same drop gives a factor of 3.1.
- A silicon mass of 0.19 $m_0$ in both leads gives 2.4. This ignores the in-plane offset of those valleys.
- Band bending can bind cathode electrons in a surface layer. A triangular well with half the silicon interface field has its lowest level at 0.154 eV; using this as incident energy gives 1.6. In a cathode as heavily doped as this one, screening limits the depth of the well to about 0.09 eV in a Thomas–Fermi estimate at 300 K. The triangular level lies above that rim, so it does not describe this cathode and the factor only indicates the sensitivity. The Thomas–Fermi band bending itself, at the same incident energy above the bulk band edge, gives about 2.2.
- Raising the normal energy by $kT$ gives 1.28, and halving the collector mass gives 1.15.
- A transverse energy $kT$, with transverse silicon mass 0.19 $m_0$ and conserved transverse wavevector, gives 1.08.

Tunnelling through traps or with phonons is not included and was not sized. $T$ is also not a current: that requires a sum over occupied cathode states. The numerical output below lists most of these values to more digits.

## Numbers as computed

```
oxide thickness = 2.0 nm, drop = 1.0 V
oxide field = 5.00 MV/cm
barrier = 3.10 eV, incident energy = 0.10 eV
masses: oxide 0.50 m0, silicon 0.92 m0
element length = 0.002 nm, elements = 2000
silicon buffer on each side = 1.0 nm
v_left = 1.9554e+05 m/s, v_right = 6.4853e+05 m/s
|t|^2 = 3.1250e-11
T (QTBM) = 1.0365e-10
T (Airy) = 1.0366e-10
relative error of T = -1.37e-04
R = 0.999999999896, |R+T-1| = 2.9e-15
semiclassical exponent 2*int(kappa) = 22.873
semiclassical prefactor = 0.8903
semiclassical T = 1.0373e-10
test energy above barrier = 3.50 eV
  R = 0.106550, T = 0.893450, |R+T-1| = 1.6e-14
  without velocity ratio: R+|t|^2 = 0.894499
  absorber eta = 0.05 eV: 1-R-T = 0.290695
  absorbed flux from int|psi|^2 = 0.290695
closed collector (drop -0.5 V): R = 1.0000000000, T = 0.0
50 random structures: worst |R+T-1| = 2.4e-15
wrong operator: T = 2.1859e-10, |R+T-1| = 5.9e-15
wrong operator: T over correct T = 2.109
mesh study: h (nm), T, error of T (%), |R+T-1|
  0.200  2.0682e-11  -80.048  2.2e-16
  0.100  7.2686e-11  -29.881  2.2e-16
  0.050  9.5103e-11  -8.255  1.0e-15
  0.010  1.0331e-10  -0.341  1.2e-15
  0.005  1.0357e-10  -0.085  3.2e-15
error ratio on halving h from 0.01 nm = 3.996
int(kappa^3)dz = 377.7 nm^-2
predicted error at h = 0.01 nm: -0.315 %
oxide drop (V), T
  0.5  2.4959e-11
  1.0  1.0365e-10
  1.5  4.1046e-10
  2.0  1.6770e-09
neglected effects, as factor on T:
  image force: 33.66 (peak 2.59 eV)
  two-band oxide, gap 9.0 eV: 24.4
  silicon mass 0.19 m0 in both leads: 2.42
  collector mass halved: 1.15
  oxide thinner by 0.1 nm, same drop: 3.14
  transverse energy kT = 0.0259 eV: 1.082
  normal energy raised by kT: 1.276
  accumulation level 0.154 eV as energy: 1.63
cathode doping = 1.0e+20 cm^-3
cathode Fermi energy at 0 K = 0.074 eV
field / rough breakdown field = 0.50
```
